\section*{Vapour--solid distribution for a ternary alloy}

A crystal $\mathrm{AB}_x\mathrm{C}_{1-x}$ grows from a vapour that contains A, B and C. Atoms B and C share one sublattice, and A fills the other. This guide derives how $x$ depends on the vapour in two limits: the mixing atoms B and C are supplied in excess, or they are the depleted species. Cover the text below each question until you have an answer.

\subsection*{1. Premises and conventions}

\begin{enumerate}
\item The vapour contains A atoms and the molecules $\mathrm{B}_n$ and $\mathrm{C}_n$, dilute in a carrier gas. Mixed molecules are left out.
\item The solid is a homogeneous regular solution of AB and AC with interaction parameter $W\ge 0$ per mole of formula units. Pure AB and pure AC have its crystal structure and are the standard states.
\item Vapour and solid are in equilibrium at the interface. The temperature $T$ is uniform.
\item Each vapour species $i$ crosses a stagnant layer of thickness $\delta$ by steady diffusion, with diffusivity $D_i$ and no reaction in the layer.
\item The deposit keeps the composition with which it forms.
\end{enumerate}

The symbol $p_i$ is the partial pressure at the interface and $p_i^0$ the feed pressure outside the layer. The subscripts B and C on pressures and diffusivities refer to the molecules $\mathrm{B}_n$ and $\mathrm{C}_n$. The standard pressure is $p^\circ$, and $w=W/RT$.

\subsection*{2. Activities in the solid}

The molar free energy of mixing of the regular solution is
\begin{equation}
g(x)=RT\,[x\ln x+(1-x)\ln(1-x)]+W x(1-x).
\label{g}
\end{equation}
For $N_B$ moles of AB and $N_C$ moles of AC, the total is $(N_B+N_C)\,g(x)$ with $x=N_B/(N_B+N_C)$. Its derivative with respect to $N_B$ is $g+(1-x)g'$, and its derivative with respect to $N_C$ is $g-xg'$. These derivatives are $RT\ln a_{AB}$ and $RT\ln a_{AC}$. Inserting (\ref{g}) gives
\begin{equation}
a_{AB}=x\,e^{w(1-x)^2},\qquad a_{AC}=(1-x)\,e^{wx^2}.
\label{act}
\end{equation}

\textbf{Stop and predict.} Equilibrium with the vapour will involve the ratio $a_{AB}/a_{AC}$. Does the exponent of this ratio stay quadratic in $x$?

It becomes linear, because $(1-x)^2-x^2=1-2x$.

\subsection*{3. Equilibrium at the interface}

The two growth reactions are
\begin{equation}
\mathrm{A}+\frac1n\mathrm{B}_n\rightleftharpoons\mathrm{AB},\qquad
\mathrm{A}+\frac1n\mathrm{C}_n\rightleftharpoons\mathrm{AC}.
\end{equation}
Mass action for ideal gases reads
\begin{equation}
a_{AB}=K_{AB}\,\frac{p_A}{p^\circ}\left(\frac{p_B}{p^\circ}\right)^{1/n},\qquad
a_{AC}=K_{AC}\,\frac{p_A}{p^\circ}\left(\frac{p_C}{p^\circ}\right)^{1/n}.
\label{mass}
\end{equation}

\textbf{Stop and predict.} Which pressure disappears when you divide the first equation by the second?

The pressure of A cancels, and so does $p^\circ$. With (\ref{act}) the quotient is
\begin{equation}
\frac{x}{1-x}\,\exp\!\left[\frac{W(1-2x)}{RT}\right]
=\frac{K_{AB}}{K_{AC}}\left(\frac{p_B}{p_C}\right)^{1/n}.
\label{dist}
\end{equation}
This is the distribution relation. Its pressures are those at the interface, so it predicts $x$ from the feed once transport has linked $p_B$ and $p_C$ to $p_B^0$ and $p_C^0$.

\subsection*{4. The miscibility gap}

The logarithm of the left side of (\ref{dist}) is
\begin{equation}
\Lambda(x)=\ln\frac{x}{1-x}+w(1-2x)=\frac{g'(x)}{RT},
\label{lam}
\end{equation}
as differentiation of (\ref{g}) shows. A second differentiation gives
\begin{equation}
\Lambda'(x)=\frac{g''(x)}{RT}=\frac{1}{x(1-x)}-2w .
\label{curv}
\end{equation}
Since $x(1-x)\le 1/4$, the smallest value of $\Lambda'$ is $4-2w$, reached at $x=1/2$. For $w\le 2$ the curve $g$ is convex and a homogeneous solid cannot lower its free energy by splitting. For $w>2$ it is concave around $x=1/2$, and splitting into two compositions lowers the free energy there. The boundary $w=2$ defines the critical temperature
\begin{equation}
T_c=\frac{W}{2R}.
\label{tc}
\end{equation}

\textbf{Stop and predict.} Hold $p_B/p_C$ fixed at the interface and take $T<T_c$. How many compositions can satisfy (\ref{dist})?

There can be three. The function $\Lambda$ rises from $-\infty$ to a maximum, falls to a minimum and rises to $+\infty$. Each value between that minimum and that maximum is taken three times. The middle solution lies where $g''<0$, so it is unstable against splitting. With the interface pressures held fixed, the gap therefore shows itself as a range of compositions that stable growth skips.

\subsection*{5. Transport to the interface}

Steady diffusion through the layer gives the molar flux
\begin{equation}
J_i=\frac{D_i\,(p_i^0-p_i)}{RT\delta}.
\label{flux}
\end{equation}
Each molecule $\mathrm{B}_n$ carries $n$ atoms, and the deposit contains $x$ atoms of B and $1-x$ atoms of C per atom of A. Hence
\begin{equation}
nJ_B=xJ_A,\qquad nJ_C=(1-x)J_A .
\label{bal}
\end{equation}

Now define the weighted supply $S$, the weighted feed fraction $x_f$ and the utilisation $u$:
\begin{equation}
S=D_Bp_B^0+D_Cp_C^0,\qquad
x_f=\frac{D_Bp_B^0}{S},\qquad
u=\frac{D_A(p_A^0-p_A)}{nS}.
\label{defs}
\end{equation}
Inserting (\ref{flux}) into (\ref{bal}) gives $D_B(p_B^0-p_B)=xuS$ and $D_C(p_C^0-p_C)=(1-x)uS$. Because $D_Bp_B^0=x_fS$ and $D_Cp_C^0=(1-x_f)S$, these become
\begin{equation}
p_B=p_B^0\left(1-\frac{ux}{x_f}\right),\qquad
p_C=p_C^0\left(1-\frac{u(1-x)}{1-x_f}\right).
\label{pi}
\end{equation}
Adding $D_Bp_B$ and $D_Cp_C$ yields
\begin{equation}
D_Bp_B+D_Cp_C=(1-u)S .
\label{sum}
\end{equation}
Interface pressures are positive, so growth has $0<u<1$. The number $u$ is the fraction of the largest possible uptake of B and C that the crystal achieves. Substituting (\ref{pi}) into (\ref{dist}) links the solid to the feed:
\begin{equation}
\frac{x}{1-x}\,e^{w(1-2x)}
=\frac{K_{AB}}{K_{AC}}\left(\frac{p_B^0}{p_C^0}\right)^{1/n}
\left[\frac{1-ux/x_f}{1-u(1-x)/(1-x_f)}\right]^{1/n}.
\label{master}
\end{equation}

\textbf{Stop and predict.} What does the square bracket become when $u\to0$? Can you still ignore it when $u\to1$?

\subsection*{6. First limit: the mixing atoms are in excess}

From (\ref{defs}), $u<D_Ap_A^0/(nS)$. A small enough feed of A therefore makes $u$ much smaller than both $x_f$ and $1-x_f$. The bracket in (\ref{master}) then tends to 1, and the interface pressures tend to the feed pressures:
\begin{equation}
\frac{x}{1-x}\,e^{w(1-2x)}
\to\frac{K_{AB}}{K_{AC}}\left(\frac{p_B^0}{p_C^0}\right)^{1/n}.
\label{lim1}
\end{equation}
Thermodynamics selects the composition, and the behaviour of Section 4 below $T_c$ appears directly as a function of the feed.

\subsection*{7. Second limit: the mixing atoms are depleted}

Let A be in excess, so that
\begin{equation}
p_m=p_A^0-\frac{nS}{D_A}>0 .
\label{pm}
\end{equation}
Since $u<1$, the definition of $u$ gives $p_A>p_m$. For $0<x<1$ and $W\ge0$, both activities in (\ref{act}) are smaller than $e^w$. Solving (\ref{mass}) for $p_B$ and $p_C$ and using (\ref{sum}) gives the bound
\begin{equation}
1-u<\eta,\qquad
\eta=\frac{p^\circ}{S}\left[D_B\left(\frac{e^{w}p^\circ}{K_{AB}\,p_m}\right)^{n}
+D_C\left(\frac{e^{w}p^\circ}{K_{AC}\,p_m}\right)^{n}\right].
\label{eta}
\end{equation}
Large values of $K_{AB}p_m/p^\circ$ and $K_{AC}p_m/p^\circ$ thus drive $u$ to 1.

\textbf{Stop and predict.} Both interface pressures now tend to zero. Their ratio looks undetermined. What fixes $x$?

Positivity does. The two factors in (\ref{pi}) are positive only if
\begin{equation}
1-\frac{1-x_f}{u}<x<\frac{x_f}{u},
\qquad\mbox{hence}\qquad |x-x_f|<\frac{1-u}{u}.
\label{squeeze}
\end{equation}
As $u\to1$, the interval closes on a single value:
\begin{equation}
x\to x_f=\frac{D_Bp_B^0}{D_Bp_B^0+D_Cp_C^0}.
\label{lim2}
\end{equation}
The composition is the input fraction weighted by diffusivity. Neither $W$ nor $K_{AB}/K_{AC}$ appears in it. Relation (\ref{dist}) still holds: the small interface pressures adjust their ratio to whatever value the imposed $x$ requires.

\subsection*{8. How the gap becomes hidden}

Write (\ref{master}) as $F(x)=0$, where $F$ is the logarithm of its left side minus the logarithm of its right side. Differentiation gives
\begin{equation}
F'(x)=\frac1{x(1-x)}-2w+\frac{u}{n}\left[\frac1a+\frac1b\right],
\label{fp}
\end{equation}
with $a=x_f-ux$ and $b=1-x_f-u(1-x)$.

\textbf{Stop and predict.} Does the transport term help or hinder a unique composition?

It helps, because $a$ and $b$ are positive. Their sum is $1-u$, and
\begin{equation}
\frac1a+\frac1b-\frac4{a+b}=\frac{(a-b)^2}{ab(a+b)}\ge0 .
\label{ineq}
\end{equation}
Together with $1/[x(1-x)]\ge4$ this yields
\begin{equation}
F'(x)\ge 4-2w+\frac{4u}{n(1-u)} .
\end{equation}
At the lower end of the allowed range of $x$, either $x\to0$ or $p_C\to0$, so $F\to-\infty$. At the upper end, either $x\to1$ or $p_B\to0$, so $F\to+\infty$. A solution therefore exists, and it is unique whenever
\begin{equation}
w<2+\frac{2u}{n(1-u)} .
\label{unique}
\end{equation}
For any fixed $w$, this condition is met when $u$ is close enough to 1. Below $T_c$ the composition then follows the feed through the gap without a jump. The gap is hidden, not removed: $g''$ in (\ref{curv}) does not depend on $u$, and a homogeneous deposit with $g''<0$ remains unstable against splitting. Premise 5 excludes that splitting during growth.

The same derivation covers a partner that arrives as $\mathrm{A}_m$. Its factor $(p_A/p^\circ)^{1/m}$ also cancels in the division, and $mD_A$ replaces $D_A$ in the atom balance, so both limits keep their form. With $n=1$ and $m=2$ they describe a model of $\mathrm{Cd}_{1-x}\mathrm{Zn}_x\mathrm{Te}$ fed with metal atoms and $\mathrm{Te}_2$.

\subsection*{9. Numerical illustration: a model of $\mathrm{ZnS}_x\mathrm{Se}_{1-x}$}

Let A be Zn, B be S and C be Se, at $T=$ 800 K. The model assumes $n=$ 2, $W=$ 6 kJ/mol, $K_{AB}/K_{AC}=$ 10 and $K_{AC}=10^{12}$ for $p^\circ=$ 100000 Pa. It also assumes the diffusivity ratios $D_A/D_C=$ 1.1 and $D_B/D_C=$ 1.3. The feed contains 0.4 Pa of $\mathrm{S}_2$ and 10 Pa of $\mathrm{Se}_2$. Two zinc feeds are compared: 0.02 Pa and 100 Pa.

From (\ref{tc}), $T_c=$ 361 K. This lies below the growth temperature, so (\ref{unique}) guarantees one composition for every $u$.

\textbf{Stop and predict.} The chalcogen feed stays the same. Does more zinc raise or lower the sulfur fraction of the solid?

\textit{Little zinc.} The right side of (\ref{lim1}) is 2.00, and its solution is $x=$ 0.763. To include the finite uptake, set $p_A=0$ in (\ref{defs}), which gives $u=$ 0.105 per cent. Equation (\ref{master}) then gives $x=$ 0.760. The zinc pressure that (\ref{mass}) requires at the interface is 0.0202 per cent of the zinc feed, which supports setting it to zero in $u$.

\textit{Much zinc.} Equation (\ref{pm}) gives $p_m=$ 80.9 Pa, which is positive, and (\ref{eta}) gives $\log_{10}\eta=-13.0$. By (\ref{squeeze}) the composition is therefore the weighted feed fraction to all printed figures:
\begin{equation}
x=x_f=0.0494.
\end{equation}

More zinc lowers the sulfur fraction of this model alloy, by a factor of 15.4. With little zinc, the larger equilibrium constant of ZnS enriches the solid in sulfur. With much zinc, nearly all the arriving sulfur and selenium is incorporated, and the solid reproduces the weighted feed.